# Diffusion-Limited Fluorination: The Stefan Problem and the Quasi-Steady Error: a numerical check

```python
"""One-phase Stefan problem for reactant diffusing through a growing fluoride.

Result under test: h = 2*lam*sqrt(D*t), sqrt(pi)*lam*exp(lam^2)*erf(lam) = S,
and the quasi-steady thickness hq = sqrt(2*S*D*t) obeys hq/h = 1 + S/6 + O(S^2).
h: fluoride thickness; D: diffusivity; t: time; S = cs/n;
cs: mobile reactant concentration at the outer surface;
n: reactant atoms bound per volume of fluoride.
Lengths are in nm and times in s unless a name says otherwise.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf


def growth_root(ratio):
    """Positive root lam of the similarity condition."""
    return brentq(lambda v: np.sqrt(np.pi) * v * np.exp(v * v) * erf(v) - ratio,
                  1e-9, 5.0, xtol=1e-15, rtol=1e-14)


CELLS = 150
XI = np.linspace(0.0, 1.0, CELLS + 1)
STEP = XI[1]


def moving_boundary(profile, thickness, duration, sealed=False):
    """Integrate diffusion and interface motion with D = n = 1.

    The grid is x/h. The first profile value is held fixed unless sealed.
    """
    def rates(_, state):
        c = np.append(state[:-1], 0.0)
        h = state[-1]
        end_slope = (c[-3] - 4.0 * c[-2]) / (2.0 * STEP)
        speed = -end_slope / h
        change = np.zeros(CELLS + 1)
        change[1:-1] = ((c[2:] - 2 * c[1:-1] + c[:-2]) / (STEP * h)**2
                        + XI[1:-1] * speed / h * (c[2:] - c[:-2]) / (2 * STEP))
        if sealed:
            change[0] = 2.0 * (c[1] - c[0]) / (STEP * h)**2
        change[-1] = speed
        return change

    start = np.append(profile[:-1], thickness)
    run = solve_ivp(rates, (0.0, duration), start, method="Radau",
                    rtol=1e-8, atol=1e-10)
    assert run.success
    return np.append(run.y[:-1, -1], 0.0), run.y[-1, -1]


# Worked example: assumed transport values and rough densities
D = 50.0                     # nm^2/s, assumed
cs = 1.0                     # nm^-3, assumed
pulse = 10.0                 # s
temperature = 573.0          # K
pressure_torr = 1.0
rho_ni, rho_nif2 = 8.9, 4.7  # g/cm^3, rough
mass_ni, mass_f = 58.69, 19.00
mass_nif2 = mass_ni + 2 * mass_f
units = rho_nif2 * const.N_A / mass_nif2 * 1e-21   # formula units per nm^3
n = 2 * units
S = cs / n
lam = growth_root(S)
h = 2 * lam * np.sqrt(D * pulse)
hq = np.sqrt(2 * S * D * pulse)
volume_ratio = (mass_nif2 / rho_nif2) / (mass_ni / rho_ni)

# Moving-boundary solution against the similarity solution
for ratio, tolerance in ((S, 1e-5), (0.5, 1e-4)):
    root = growth_root(ratio)
    # A tiny starting film leaves a relative thickness error below 1e-6.
    c_end, h_end = moving_boundary(ratio * (1 - XI),
                                   1e-3 * np.sqrt(2 * ratio), 1.0)
    assert abs(h_end / (2 * root) - 1) < tolerance
    exact_profile = ratio * (1 - erf(root * XI) / erf(root))
    assert np.max(np.abs(c_end - exact_profile)) < 1e-4 * ratio

# Purge after a pulse at S = 0.5, where the effects are large
open_start = c_end.copy()
open_start[0] = 0.0
_, h_open = moving_boundary(open_start, h_end, 12 * h_end**2)
_, h_sealed = moving_boundary(c_end, h_end, 12 * h_end**2, sealed=True)
assert abs(h_open / np.sqrt(2 * 0.5) - 1) < 2e-4
assert abs(h_sealed / (2 * root * np.exp(root**2)) - 1) < 5e-4

# Series and its inversion, from high-precision evaluation
mp.mp.dps = 45


def condition(v):
    return mp.sqrt(mp.pi) * v * mp.exp(v * v) * mp.erf(v)


v_test = mp.mpf("0.7")
series = mp.fsum(mp.mpf(2)**(k + 1) * v_test**(2 * k + 2) / mp.fac2(2 * k + 1)
                 for k in range(45))
assert abs(series - condition(v_test)) < mp.mpf("1e-30")
tiny = mp.mpf("1e-6")
tiny_root = mp.findroot(lambda v: condition(v) - tiny, mp.sqrt(tiny / 2))
first = (mp.sqrt(tiny / 2) / tiny_root - 1) / tiny
second = (first - mp.mpf(1) / 6) / tiny
square_term = (2 * tiny_root**2 / tiny - 1 + tiny / 3) / tiny**2
assert abs(first - mp.mpf(1) / 6) < 1e-7
assert abs(second + mp.mpf(13) / 360) < 1e-5
assert abs(square_term - mp.mpf(7) / 45) < 1e-5

# Bound at small and large concentration ratio
for ratio in np.geomspace(1e-3, 10.0, 30):
    over = np.sqrt(ratio / 2) / growth_root(ratio)
    assert 1 < over < np.sqrt(1 + ratio / 3) < 1 + ratio / 6


# Moment balance, dissolved amount and inlet flux for the example
def concentration(x):
    return cs * (1 - erf(x / (2 * np.sqrt(D * pulse))) / erf(lam))


moment = quad(lambda x: x * concentration(x), 0, h, epsabs=1e-12)[0]
stored = quad(concentration, 0, h, epsabs=1e-12)[0]
assert abs((n * h**2 / 2 + moment) / (D * cs * pulse) - 1) < 1e-9
assert abs(stored / (n * h * np.expm1(lam**2)) - 1) < 1e-8
assert moment < cs * h**2 / 6
dx = 1e-4
inlet = -D * (concentration(dx) - concentration(-dx)) / (2 * dx)
assert abs(inlet / (n * h * np.exp(lam**2) / (2 * pulse)) - 1) < 1e-6

# Neglected finite interface rate: flux = rate * interface concentration
rate = 200.0                 # nm/s, assumed


def thickness_with_rate(k):
    return np.sqrt(hq**2 + (D / k)**2) - D / k


slow = solve_ivp(lambda _, y: rate * cs * D / (D + rate * y) / n,
                 (0, pulse), [0.0], rtol=1e-9, atol=1e-11)
h_rate = thickness_with_rate(rate)
assert abs(slow.y[0, -1] / h_rate - 1) < 1e-6
rate_equal = 6 * D / (S * hq)
assert abs((1 - thickness_with_rate(rate_equal) / hq) / (S / 6) - 1) < 0.01

# Neglected old film, initially empty of mobile reactant
old = 0.5                    # nm, assumed
h_old = np.sqrt(old**2 + hq**2)
empty = np.zeros(CELLS + 1)
empty[0] = S
scale = np.sqrt(D * pulse)
_, h_old_numeric = moving_boundary(empty, old / scale, 1.0)
assert abs(h_old_numeric * scale / (h_old / np.sqrt(1 + S / 3)) - 1) < 1e-4

# Neglected drift of a charged species in a uniform field
voltage = 1.0                # V, assumed
drift = const.e * voltage / (const.k * temperature)


def drift_gain(u):
    return u / (1 - np.exp(-u))


for u in (2.0, drift):
    m = 400
    d = 1.0 / m
    matrix = (np.diag(np.full(m - 1, -2 / d**2))
              + np.diag(np.full(m - 2, 1 / d**2 - u / (2 * d)), 1)
              + np.diag(np.full(m - 2, 1 / d**2 + u / (2 * d)), -1))
    source = np.zeros(m - 1)
    source[0] = -(1 / d**2 + u / (2 * d))
    c_field = np.linalg.solve(matrix, source)
    flux = u * (1 + c_field[0]) / 2 - (c_field[0] - 1) / d
    assert abs(flux / drift_gain(u) - 1) < 1e-3
field = voltage / (h * 1e-7) * 1e-6   # MV/cm

# Neglected temperature error, with an assumed activation energy
activation, error_kelvin = 1.0, 5.0   # eV, K
inverse_change = 1 / temperature - 1 / (temperature + error_kelvin)
h_hot_factor = np.exp(activation * const.e / const.k * inverse_change / 2)

# Gas supply: F2 impingement from kinetic theory
mass_gas = 2 * mass_f * const.atomic_mass
pressure = pressure_torr * const.torr
thermal = const.k * temperature
impinge = pressure / np.sqrt(2 * np.pi * mass_gas * thermal)
half_maxwell = quad(lambda s: s * np.exp(-s * s / 2) / np.sqrt(2 * np.pi),
                    0, np.inf)[0]
assert abs(pressure / thermal * np.sqrt(thermal / mass_gas) * half_maxwell
           / impinge - 1) < 1e-7
supply = 2 * impinge * 1e-18          # F atoms per nm^2 per s
spacing = units**(-1 / 3)

print(f"Assumed diffusivity D: {D:.1f} nm^2/s")
print(f"Assumed surface concentration cs: {cs:.2f} nm^-3")
print(f"Pulse time: {pulse:.1f} s")
print(f"Temperature: {temperature:.0f} K")
print(f"F2 pressure: {pressure_torr:.1f} Torr")
print(f"Rough density of Ni: {rho_ni:.1f} g/cm^3")
print(f"Rough density of NiF2: {rho_nif2:.1f} g/cm^3")
print(f"Molar mass of Ni: {mass_ni:.2f} g/mol")
print(f"Molar mass of NiF2: {mass_nif2:.2f} g/mol")
print(f"Bound fluorine n: {n:.2f} nm^-3")
print(f"Concentration ratio S: {S:.5f}")
print(f"Growth root lam: {lam:.6f}")
print(f"Similarity thickness h: {h:.4f} nm")
print(f"Quasi-steady thickness hq: {hq:.4f} nm")
print(f"Difference hq - h: {hq - h:.4f} nm")
print(f"Relative overestimate: {100 * (hq / h - 1):.4f} %")
print(f"S/6: {100 * S / 6:.4f} %")
print(f"Fluoride/metal volume ratio: {volume_ratio:.2f}")
print(f"Ni consumed by end of pulse: {h / volume_ratio:.3f} nm")
print(f"First moment of mobile F: {moment:.4f} nm^-1")
print(f"Linear-profile moment: {cs * h**2 / 6:.4f} nm^-1")
print(f"Mobile F stored in film: {stored:.4f} nm^-2")
print(f"Diffusion time h^2/D: {h**2 / D:.3f} s")
print(f"Final thickness, open purge: {hq:.4f} nm")
print(f"Final thickness, sealed purge: {h * np.exp(lam**2):.4f} nm")
for ratio in (0.01, 0.1, 0.5, 1.0):
    over = np.sqrt(ratio / 2) / growth_root(ratio) - 1
    print(f"S={ratio:.2f}: overestimate {100 * over:.3f} %, "
          f"S/6 {100 * ratio / 6:.3f} %")
print(f"Solver at S=0.5, pulse end h/sqrt(Dt): {h_end:.5f}")
print(f"Solver at S=0.5, open purge h/sqrt(Dt): {h_open:.5f}")
print(f"Solver at S=0.5, sealed purge h/sqrt(Dt): {h_sealed:.5f}")
print(f"Assumed interface rate: {rate:.0f} nm/s")
print(f"Thickness loss from that rate: {100 * (1 - h_rate / hq):.2f} %")
print(f"Rate whose loss equals S/6: {rate_equal:.0f} nm/s")
print(f"Assumed old film: {old:.1f} nm")
print(f"Thickness gain from old film: {100 * (h_old / hq - 1):.2f} %")
print(f"Assumed activation energy: {activation:.1f} eV")
print(f"Assumed temperature error: {error_kelvin:.0f} K")
print(f"Thickness gain from that error: {100 * (h_hot_factor - 1):.2f} %")
print(f"Assumed film voltage: {voltage:.1f} V")
print(f"Field at thickness h: {field:.2f} MV/cm")
print(f"Drift parameter eV/kT: {drift:.2f}")
print(f"Thickness factor from drift: {np.sqrt(drift_gain(drift)):.2f}")
print(f"F entering at end of pulse: {inlet:.2f} nm^-2 s^-1")
print(f"F supplied by gas impacts: {supply:.3e} nm^-2 s^-1")
print(f"Needed uptake probability: {inlet / supply:.2e}")
print(f"NiF2 formula-unit spacing: {spacing:.3f} nm")
print("checks complete")
```

Printed output:

```
Assumed diffusivity D: 50.0 nm^2/s
Assumed surface concentration cs: 1.00 nm^-3
Pulse time: 10.0 s
Temperature: 573 K
F2 pressure: 1.0 Torr
Rough density of Ni: 8.9 g/cm^3
Rough density of NiF2: 4.7 g/cm^3
Molar mass of Ni: 58.69 g/mol
Molar mass of NiF2: 96.69 g/mol
Bound fluorine n: 58.55 nm^-3
Concentration ratio S: 0.01708
Growth root lam: 0.092152
Similarity thickness h: 4.1212 nm
Quasi-steady thickness hq: 4.1329 nm
Difference hq - h: 0.0117 nm
Relative overestimate: 0.2836 %
S/6: 0.2847 %
Fluoride/metal volume ratio: 3.12
Ni consumed by end of pulse: 1.321 nm
First moment of mobile F: 2.8243 nm^-1
Linear-profile moment: 2.8307 nm^-1
Mobile F stored in film: 2.0577 nm^-2
Diffusion time h^2/D: 0.340 s
Final thickness, open purge: 4.1329 nm
Final thickness, sealed purge: 4.1563 nm
S=0.01: overestimate 0.166 %, S/6 0.167 %
S=0.10: overestimate 1.632 %, S/6 1.667 %
S=0.50: overestimate 7.576 %, S/6 8.333 %
S=1.00: overestimate 14.038 %, S/6 16.667 %
Solver at S=0.5, pulse end h/sqrt(Dt): 0.92957
Solver at S=0.5, open purge h/sqrt(Dt): 1.00001
Solver at S=0.5, sealed purge h/sqrt(Dt): 1.15374
Assumed interface rate: 200 nm/s
Thickness loss from that rate: 5.87 %
Rate whose loss equals S/6: 4250 nm/s
Assumed old film: 0.5 nm
Thickness gain from old film: 0.73 %
Assumed activation energy: 1.0 eV
Assumed temperature error: 5 K
Thickness gain from that error: 9.15 %
Assumed film voltage: 1.0 V
Field at thickness h: 2.43 MV/cm
Drift parameter eV/kT: 20.25
Thickness factor from drift: 4.50
F entering at end of pulse: 12.17 nm^-2 s^-1
F supplied by gas impacts: 4.761e+06 nm^-2 s^-1
Needed uptake probability: 2.56e-06
NiF2 formula-unit spacing: 0.324 nm
checks complete
```
